# Mean Residence Time of a Hydrocarbon on a Mirror Surface: test program

```python
"""
Result under test: an adsorbed molecule in a well of depth E with attempt
frequency nu has mean residence time tau = exp(E/kT)/nu, about 3 s for
E = 0.80 eV, nu = 1e13 /s, T = 300 K.
Symbols: beta_E = E/kT; k_des = 1/tau; quantum = h*nu (eV);
x = height in units of the thermal vibration amplitude sqrt(kT/m)/omega.
The effects left out of the simple formula are sized for the same numbers.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.special import erf, ive

rng = np.random.default_rng(12345)
k_B = const.k / const.e                 # eV/K
E, nu, T = 0.80, 1.0e13, 300.0          # eV, 1/s, K


def residence_time(energy, temperature):
    return np.exp(energy / (k_B * temperature)) / nu


kT = k_B * T
beta_E = E / kT
tau = residence_time(E, T)
k_des = 1.0 / tau

# --- escape rate from its definition: one-way thermal flux out of the well
mean_v_plus = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi),
                   0, np.inf)[0]


def flux_rate(reduced_potential, x_escape):
    x = np.linspace(-12.0, x_escape, 200001)
    config = trapezoid(np.exp(-reduced_potential(x)), x)
    boltzmann = np.exp(-reduced_potential(x_escape))
    return 2 * np.pi * nu * mean_v_plus * boltzmann / config


width = np.sqrt(2 * beta_E)             # Morse length in units of x


def morse(x):
    return beta_E * (1 - np.exp(-x / width)) ** 2


rate_harmonic = flux_rate(lambda x: x * x / 2, width)
assert abs(rate_harmonic * tau - 1) < 1e-6
morse_factor = 1 / (flux_rate(morse, 15 * width) * tau)
morse_series = 1 + 1 / (2 * beta_E) + 3 / (4 * beta_E ** 2)
assert abs(morse_factor - morse_series) < 2e-4   # next term is about 6e-5

# --- chance that a thermal oscillator has energy above a threshold of 4 kT
position, momentum = rng.standard_normal((2, 400000))
success = np.mean((position ** 2 + momentum ** 2) / 2 > 4.0)
assert abs(success / np.exp(-4.0) - 1) < 0.06    # sampling error about 1.2 %

# --- mean life, half-life and clearing time from the decay law
mean_life = quad(lambda t: t * k_des * np.exp(-k_des * t), 0, 60 * tau)[0]
assert abs(mean_life / tau - 1) < 1e-6
half_life = tau * np.log(2)
clear_time = tau * np.log(1000)
decay = solve_ivp(lambda t, n: -rate_harmonic * n, (0, clear_time), [1.0],
                  t_eval=[half_life, clear_time], rtol=1e-9, atol=1e-13)
assert np.allclose(decay.y[0], [0.5, 0.001], rtol=1e-5)

# --- inverse problem and sensitivities
E_for_3s = kT * np.log(3.0 * nu)
assert abs(residence_time(E_for_3s, T) - 3.0) < 1e-9
assert 2.5 < tau < 3.5
slope = -E / (k_B * T ** 2)
slope_numeric = (np.log(residence_time(E, T + 0.01))
                 - np.log(residence_time(E, T - 0.01))) / 0.02
assert abs(slope_numeric / slope - 1) < 1e-5
dE = 0.05
energy_factor = np.exp(dE / kT)
tau_low, tau_high = residence_time(E - dE, T), residence_time(E + dE, T)
assert abs(tau_high / tau_low / energy_factor ** 2 - 1) < 1e-9
tau_warm = residence_time(E, T + 5)

# --- quantized vibration: harmonic formula against a diagonalized Morse well
quantum = const.h * nu / const.e
half = quantum / (2 * kT)
quantum_factor = half / np.sinh(half)
grid = np.linspace(-1.0, 5.0, 2001)     # height in Morse lengths
step = grid[1] - grid[0]
kinetic = quantum ** 2 / (4 * E)
levels = eigh_tridiagonal(2 * kinetic / step ** 2
                          + E * (1 - np.exp(-grid)) ** 2,
                          np.full(grid.size - 1, -kinetic / step ** 2),
                          eigvals_only=True, select='v',
                          select_range=(0.0, 0.97 * E))
well_factor = np.sum(np.exp(-levels / kT)) * quantum / kT
assert abs(well_factor / (quantum_factor * morse_factor) - 1) < 0.01

# --- hindered sliding: corrugation U, nearly constant across the occupied well
# and fading only farther out, so the 2D integral does not test that constancy;
# a fade exp(-z) or exp(-2z), z in Morse lengths, would give 0.321 or 0.329
U = 0.10
slide_factor = ive(0, U / (2 * kT))     # exp(-z) I0(z), one direction
x = np.linspace(-12.0, 10 * width, 6001)
phase = np.arange(64) * 2 * np.pi / 64
fade = np.exp(-(x / (2 * width)) ** 4)
lateral = U / (2 * kT) * (1 - np.cos(phase))
weight = np.exp(-morse(x)[:, None] - fade[:, None] * lateral[None, :])
slide_numeric = (trapezoid(weight.mean(axis=1), x)
                 / trapezoid(np.exp(-morse(x)), x))
assert abs(slide_numeric / slide_factor - 1) < 0.01  # fade is almost flat in the well

# --- hindered tilting of a rod: cost C when upright
C = 0.40
root = np.sqrt(C / kT)
tilt_factor = np.sqrt(np.pi) * erf(root) / (2 * root)
axes = rng.standard_normal((400000, 3))
cosine = axes[:, 2] / np.linalg.norm(axes, axis=1)
tilt_sampled = np.mean(np.exp(-C / kT * cosine ** 2))
assert abs(tilt_sampled / tilt_factor - 1) < 0.02    # sampling error about 0.2 %
hindrance = slide_factor ** 2 * tilt_factor
tau_hindered = tau * hindrance
nu_hindered = nu / hindrance

# --- supply from the vacuum and steady coverage
mass_u, pressure_torr, site_nm2 = 100.0, 1.0e-9, 0.25
mass = mass_u * const.atomic_mass
pressure = pressure_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * const.k * T)    # 1/(m2 s)
density = pressure / (const.k * T)
flux_numeric = density * np.sqrt(const.k * T / mass) * mean_v_plus
assert abs(flux_numeric / flux - 1) < 1e-6
arrival = flux * site_nm2 * 1e-18       # per site, 1/s
coverage = arrival * tau / (1 + arrival * tau)
filling = solve_ivp(lambda t, c: arrival * (1 - c) - rate_harmonic * c,
                    (0, 25 * tau), [0.0], rtol=1e-9, atol=1e-13)
assert abs(filling.y[0, -1] / coverage - 1) < 1e-5

# --- competition with photolysis under illumination
photon_eV, irradiance, sigma = 92.0, 0.1, 1.0e-17   # eV, W/cm2, cm2
photon_flux = irradiance / (photon_eV * const.e)    # 1/(cm2 s)
k_photo = photon_flux * sigma
cracked = k_photo / (k_photo + k_des)
tau_lit = 1 / (k_photo + k_des)
t_des = rng.exponential(tau, 200000)
t_photo = rng.exponential(1 / k_photo, 200000)
assert abs(np.mean(t_photo < t_des) - cracked) < 0.006
assert abs(np.minimum(t_des, t_photo).mean() / tau_lit - 1) < 0.015

print(f"Desorption energy E: {E:.2f} eV")
print(f"Attempt frequency nu: {nu:.1e} 1/s")
print(f"Temperature T: {T:.0f} K")
print(f"Thermal energy kT: {kT:.6f} eV")
print(f"Ratio E/kT: {beta_E:.4f}")
print(f"exp(E/kT): {np.exp(beta_E):.4e}")
print(f"Desorption rate: {k_des:.4f} 1/s")
print(f"MEAN RESIDENCE TIME: {tau:.3f} s = {tau*1e3:.0f} ms")
print(f"Residence time from flux quadrature: {1/rate_harmonic:.3f} s")
print(f"Half-life: {half_life:.3f} s")
print(f"Time to fall to 1/1000: {clear_time:.2f} s")
print(f"Energy giving exactly 3 s: {E_for_3s:.4f} eV")
print(f"Sampled chance of energy above 4 kT: {success:.4f}")
print(f"exp(-4): {np.exp(-4.0):.4f}")
print(f"d ln(tau)/dT: {slope:.4f} 1/K")
print(f"Residence time at {T+5:.0f} K: {tau_warm:.3f} s")
print(f"Energy error considered: {dE:.2f} eV")
print(f"Factor in tau for that error: {energy_factor:.2f}")
print(f"Residence time at E = {E-dE:.2f} eV: {tau_low:.3f} s")
print(f"Residence time at E = {E+dE:.2f} eV: {tau_high:.2f} s")
print(f"Morse-shape factor in tau: {morse_factor:.4f}")
print(f"Vibrational quantum h nu: {quantum:.5f} eV")
print(f"Quantization factor (harmonic): {quantum_factor:.4f}")
print(f"Both factors, diagonalized Morse well: {well_factor:.4f}")
print(f"Corrugation height U: {U:.2f} eV")
print(f"Sliding factor, one direction: {slide_factor:.4f}")
print(f"2D integral, corrugation nearly constant in the well: {slide_numeric:.4f}")
print(f"Upright cost C: {C:.2f} eV")
print(f"Tilting factor: {tilt_factor:.4f}")
print(f"Two sliding directions and tilt, factor: {hindrance:.4f}")
print(f"Residence time with hindered motion: {tau_hindered:.4f} s")
print(f"Effective prefactor at this T with E as well depth, hindered: {nu_hindered:.2e} 1/s")
print(f"Molecular mass: {mass_u:.0f} u")
print(f"Partial pressure: {pressure_torr:.1e} Torr")
print(f"Site area: {site_nm2:.2f} nm2")
print(f"Arrival flux: {flux*1e-18:.3e} 1/(nm2 s)")
print(f"Steady coverage (fraction of sites): {coverage:.3e}")
print(f"Photon energy: {photon_eV:.0f} eV")
print(f"Irradiance: {irradiance:.1f} W/cm2")
print(f"Photolysis cross-section: {sigma:.1e} cm2")
print(f"Photon flux: {photon_flux:.3e} 1/(cm2 s)")
print(f"Photolysis rate: {k_photo:.4f} 1/s")
print(f"Fraction cracked before desorbing: {cracked:.3f}")
print(f"Mean stay under illumination: {tau_lit:.3f} s")
print("all good")
```

Printed output:

```
Desorption energy E: 0.80 eV
Attempt frequency nu: 1.0e+13 1/s
Temperature T: 300 K
Thermal energy kT: 0.025852 eV
Ratio E/kT: 30.9454
exp(E/kT): 2.7505e+13
Desorption rate: 0.3636 1/s
MEAN RESIDENCE TIME: 2.750 s = 2750 ms
Residence time from flux quadrature: 2.750 s
Half-life: 1.906 s
Time to fall to 1/1000: 19.00 s
Energy giving exactly 3 s: 0.8022 eV
Sampled chance of energy above 4 kT: 0.0182
exp(-4): 0.0183
d ln(tau)/dT: -0.1032 1/K
Residence time at 305 K: 1.656 s
Energy error considered: 0.05 eV
Factor in tau for that error: 6.92
Residence time at E = 0.75 eV: 0.398 s
Residence time at E = 0.85 eV: 19.03 s
Morse-shape factor in tau: 1.0170
Vibrational quantum h nu: 0.04136 eV
Quantization factor (harmonic): 0.9008
Both factors, diagonalized Morse well: 0.9182
Corrugation height U: 0.10 eV
Sliding factor, one direction: 0.3148
2D integral, corrugation nearly constant in the well: 0.3148
Upright cost C: 0.40 eV
Tilting factor: 0.2253
Two sliding directions and tilt, factor: 0.0223
Residence time with hindered motion: 0.0614 s
Effective prefactor at this T with E as well depth, hindered: 4.48e+14 1/s
Molecular mass: 100 u
Partial pressure: 1.0e-09 Torr
Site area: 0.25 nm2
Arrival flux: 2.028e-03 1/(nm2 s)
Steady coverage (fraction of sites): 1.393e-03
Photon energy: 92 eV
Irradiance: 0.1 W/cm2
Photolysis cross-section: 1.0e-17 cm2
Photon flux: 6.784e+15 1/(cm2 s)
Photolysis rate: 0.0678 1/s
Fraction cracked before desorbing: 0.157
Mean stay under illumination: 2.318 s
all good
```
